# Which Target Atom Can Take the Most Energy from an Ion?: verification in Python

```python
# RESULT UNDER TEST
# An ion (mass m1, kinetic energy E) hits a free atom (mass m2) at rest.
# The largest elastic energy transfer is Lambda*E, where
#     Lambda = 4*m1*m2/(m1+m2)**2,
# symmetric under exchange of the masses and largest (1) for m1 = m2.
# phi = recoil angle, theta = centre-of-mass scattering angle,
# b = impact parameter, Q = energy lost to electronic excitation.
# Units: nm, eV, atomic mass unit u; speeds in sqrt(eV/u).
# Trajectories use the Ziegler-Biersack-Littmark (ZBL) repulsion.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e9   # eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9      # nm
U_EV = const.physical_constants[
    "atomic mass constant energy equivalent in MeV"][0] * 1e6
ZBL = ((0.1818, 3.2), (0.5099, 0.9423),
       (0.2802, 0.4029), (0.02817, 0.2016))

# boron-11 is selected by the implanter; Ge and Sb have natural mean mass
MASS = {"B": 11.009, "Ge": 72.630, "Sb": 121.760}
CHARGE = {"B": 5, "Ge": 32, "Sb": 51}
NAMES = ("B", "Ge", "Sb")
E_ION = 30e3


def ceiling(m1, m2):
    return 4 * m1 * m2 / (m1 + m2)**2


def screening_length(z1, z2):
    return 0.8854 * BOHR / (z1**0.23 + z2**0.23)


def trajectory(m1, m2, z1, z2, energy, b):
    """Integrate Newton's equations for both atoms in the lab frame.
    Returns initial ion speed, final ion velocity, final target velocity."""
    a = screening_length(z1, z2)
    k = COULOMB * z1 * z2
    speed = math.sqrt(2 * energy / m1)
    start = 80 * a
    duration = 2.2 * start / speed

    def motion(t, s):
        dx, dy = s[0] - s[2], s[1] - s[3]
        r = math.hypot(dx, dy)
        force = k / r**2 * sum(
            c * math.exp(-d * r / a) * (1 + d * r / a) for c, d in ZBL)
        fx, fy = force * dx / r, force * dy / r
        return [s[4], s[5], s[6], s[7],
                fx / m1, fy / m1, -fx / m2, -fy / m2]

    sol = solve_ivp(motion, (0, duration),
                    [-start, b, 0, 0, speed, 0, 0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-11,
                    max_step=duration / 150)
    assert sol.success
    end = sol.y[:, -1]
    return speed, end[4:6], end[6:8]


def energy_share(m1, m2, z1, z2, energy, b):
    _, _, w = trajectory(m1, m2, z1, z2, energy, b)
    return 0.5 * m2 * float(w @ w) / energy


NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)
S_NODES, S_WEIGHTS = (NODES + 1) / 2, WEIGHTS / 2


def scattering_angle(m1, m2, z1, z2, energy, b):
    """Centre-of-mass angle from the classical orbit integral."""
    a = screening_length(z1, z2)
    q = COULOMB * z1 * z2 / (energy * m2 / (m1 + m2))

    def radial(r):
        screen = sum(c * np.exp(-d * r / a) for c, d in ZBL)
        return 1 - q * screen / r - (b / r)**2

    r0 = brentq(radial, b, b + 1.01 * q, xtol=1e-17, rtol=1e-15)
    r = r0 / (1 - S_NODES**2)
    integral = np.sum(S_WEIGHTS * 2 * S_NODES / np.sqrt(radial(r)))
    return math.pi - 2 * b / r0 * integral


def stopping(ion, atom, n=80, reach=40.0):
    """Nuclear stopping cross-section in eV nm^2, with b = a*t^2."""
    m1, m2, z1, z2 = MASS[ion], MASS[atom], CHARGE[ion], CHARGE[atom]
    a = screening_length(z1, z2)
    x, wt = np.polynomial.legendre.leggauss(n)
    top = math.sqrt(reach)
    total = 0.0
    for t, weight in zip((x + 1) * top / 2, wt * top / 2):
        b = a * t * t
        theta = scattering_angle(m1, m2, z1, z2, E_ION, b)
        transfer = ceiling(m1, m2) * E_ION * math.sin(theta / 2)**2
        total += weight * 2 * a * t * 2 * math.pi * b * transfer
    return total


def head_on_gain(m1, m2, energy, loss=0.0, target_speed=0.0):
    """Target energy gain from the roots of the conservation laws."""
    v = math.sqrt(2 * energy / m1)
    p = m1 * v + m2 * target_speed
    kinetic = energy + 0.5 * m2 * target_speed**2 - loss
    roots = np.roots([0.5 * m2 + m2**2 / (2 * m1), -p * m2 / m1,
                      p**2 / (2 * m1) - kinetic])
    w = max(roots.real)
    return 0.5 * m2 * (w**2 - target_speed**2)


# --- head-on collisions for all ordered pairs ---
share, momentum, ion_left = {}, {}, {}
for ion in NAMES:
    for atom in NAMES:
        m1, m2 = MASS[ion], MASS[atom]
        v, ion_v, w = trajectory(m1, m2, CHARGE[ion], CHARGE[atom],
                                 E_ION, 0.0)
        pair = (ion, atom)
        share[pair] = 0.5 * m2 * float(w @ w) / E_ION
        momentum[pair] = m2 * w[0] / (m1 * v)
        ion_left[pair] = ion_v[0] / v
        assert abs(share[pair] - ceiling(m1, m2)) < 1e-6
        assert abs(momentum[pair] - 2 * m2 / (m1 + m2)) < 1e-6
        assert abs(ion_left[pair] - (m1 - m2) / (m1 + m2)) < 1e-6
for ion in NAMES:
    for atom in NAMES:
        assert abs(share[ion, atom] - share[atom, ion]) < 2e-6
assert share["Ge", "B"] < share["Ge", "Ge"] > share["Ge", "Sb"]
assert share["B", "B"] > share["B", "Ge"] > share["B", "Sb"]
assert momentum["Ge", "B"] < momentum["Ge", "Ge"] < momentum["Ge", "Sb"]

# --- locate the peak by varying only the target mass ---
search = minimize_scalar(
    lambda y: -energy_share(MASS["Ge"], MASS["Ge"] * math.exp(y),
                            32, 32, E_ION, 0.0),
    bounds=(-1.2, 1.4), method="bounded", options={"xatol": 1e-4})
peak_ratio = math.exp(search.x)
assert abs(peak_ratio - 1) < 2e-3
assert abs(-search.fun - 1) < 1e-5

# --- limits of very unequal masses (mass ratio 1000) ---
for m1, m2 in ((1.0, 1000.0), (1000.0, 1.0)):
    solved = head_on_gain(m1, m2, 1.0)
    assert abs(solved / (4 * min(m1, m2) / max(m1, m2)) - 1) < 3e-3

# --- off-centre collisions: angle laws and the head-on maximum ---
B_OFF = 0.01
previous = share["B", "Ge"]
for b in (0.002, 0.005, B_OFF, 0.02):
    v, ion_v, w = trajectory(MASS["B"], MASS["Ge"], 5, 32, E_ION, b)
    transfer = 0.5 * MASS["Ge"] * float(w @ w) / E_ION
    cos2 = w[0]**2 / float(w @ w)
    theta = scattering_angle(MASS["B"], MASS["Ge"], 5, 32, E_ION, b)
    lam = ceiling(MASS["B"], MASS["Ge"])
    assert abs(transfer / (lam * cos2) - 1) < 1e-5
    assert abs(transfer / (lam * math.sin(theta / 2)**2) - 1) < 1e-5
    assert transfer < previous
    previous = transfer
    if b == B_OFF:
        theta_off = theta
        phi_off = math.acos(math.sqrt(cos2))

off_share = {x: energy_share(MASS["B"], MASS[x], 5, CHARGE[x],
                             E_ION, B_OFF) for x in NAMES}
assert off_share["Ge"] > off_share["B"]

stop = {x: stopping("B", x) for x in NAMES}
for x in NAMES:
    assert abs(stopping("B", x, 130, 60.0) / stop[x] - 1) < 1e-3
assert stop["Ge"] > stop["B"]

# --- effects left out, for boron on germanium ---
m1, m2 = MASS["B"], MASS["Ge"]
t_max = ceiling(m1, m2) * E_ION
assert abs(head_on_gain(m1, m2, E_ION) / t_max - 1) < 1e-10

Q_LOSS = 1000.0
e_centre = E_ION * m2 / (m1 + m2)
with_loss = t_max * (1 + math.sqrt(1 - Q_LOSS / e_centre))**2 / 4
assert abs(head_on_gain(m1, m2, E_ION, loss=Q_LOSS)
           / with_loss - 1) < 1e-9

TEMPERATURE = 300.0
thermal_energy = const.k * TEMPERATURE / const.e
thermal_speed = math.sqrt(thermal_energy / m2)
hot = head_on_gain(m1, m2, E_ION, target_speed=-thermal_speed)

rest1, rest2 = m1 * U_EV, m2 * U_EV
p_ion = math.sqrt(E_ION**2 + 2 * E_ION * rest1)
v_cm = p_ion / (E_ION + rest1 + rest2)
t_rel = 2 * rest2 * v_cm**2 / (1 - v_cm**2)
p_left = p_ion - math.sqrt(t_rel**2 + 2 * t_rel * rest2)
k_left = E_ION - t_rel
assert abs((k_left**2 + 2 * k_left * rest1) / p_left**2 - 1) < 1e-9

light, heavy = ceiling(m1, 69.924), ceiling(m1, 75.921)
E_DISPLACE = 15.0

# --- numbers for the text ---
print(f"ion energy: {E_ION/1e3:.0f} keV")
for x in NAMES:
    print(f"{x}: mass {MASS[x]:.3f} u, nuclear charge {CHARGE[x]}")
print("head-on energy share and transfer, from trajectories:")
for ion in NAMES:
    for atom in NAMES:
        f = share[ion, atom]
        print(f"  {ion} hits {atom}: {f:.4f}, {f*E_ION/1e3:.2f} keV")
print("Ge as moving atom, head-on:")
for x in NAMES:
    print(f"  on {x}: target momentum / initial ion momentum "
          f"{momentum['Ge', x]:.4f}")
    print(f"  on {x}: final / initial ion velocity "
          f"{ion_left['Ge', x] + 0.0:.4f}")
print(f"mass ratio m2/m1 at numerical peak: {peak_ratio:.3f}")
print(f"energy share at numerical peak: {-search.fun:.5f}")
print(f"off-centre impact parameter: {B_OFF:.3f} nm")
print(f"B on Ge there: theta {math.degrees(theta_off):.2f} deg, "
      f"phi {math.degrees(phi_off):.2f} deg")
for x in NAMES:
    print(f"  B on {x} there: transfer {off_share[x]*E_ION:.1f} eV")
for x in NAMES:
    print(f"B on {x}: nuclear stopping {stop[x]:.3f} eV nm^2 per atom")
print("effects left out, B on Ge, head-on:")
print(f"  centre-of-mass energy: {e_centre/1e3:.2f} keV")
print(f"  assumed electronic loss: {Q_LOSS/1e3:.1f} keV")
print(f"  transfer with that loss: {with_loss/1e3:.2f} keV")
print(f"  change by that loss: {100*(with_loss/t_max-1):.2f} %")
print(f"  thermal energy at {TEMPERATURE:.0f} K: "
      f"{thermal_energy:.4f} eV")
print(f"  change, target moving to ion: {100*(hot/t_max-1):.3f} %")
print(f"  relativistic change: {100*(t_rel/t_max-1):.1e} %")
print(f"  energy share on Ge-70: {light:.4f}")
print(f"  energy share on Ge-76: {heavy:.4f}")
print(f"  rough displacement energy: {E_DISPLACE:.0f} eV")
print(f"  displacement energy / transfer: "
      f"{100*E_DISPLACE/t_max:.2f} %")
print(f"  least B energy to displace Ge: "
      f"{E_DISPLACE/ceiling(m1, m2):.1f} eV")
print("no test failed")
```

It prints:

```
ion energy: 30 keV
B: mass 11.009 u, nuclear charge 5
Ge: mass 72.630 u, nuclear charge 32
Sb: mass 121.760 u, nuclear charge 51
head-on energy share and transfer, from trajectories:
  B hits B: 1.0000, 30.00 keV
  B hits Ge: 0.4572, 13.72 keV
  B hits Sb: 0.3042, 9.13 keV
  Ge hits B: 0.4572, 13.72 keV
  Ge hits Ge: 1.0000, 30.00 keV
  Ge hits Sb: 0.9361, 28.08 keV
  Sb hits B: 0.3042, 9.13 keV
  Sb hits Ge: 0.9361, 28.08 keV
  Sb hits Sb: 1.0000, 30.00 keV
Ge as moving atom, head-on:
  on B: target momentum / initial ion momentum 0.2633
  on B: final / initial ion velocity 0.7367
  on Ge: target momentum / initial ion momentum 1.0000
  on Ge: final / initial ion velocity -0.0000
  on Sb: target momentum / initial ion momentum 1.2527
  on Sb: final / initial ion velocity -0.2527
mass ratio m2/m1 at numerical peak: 1.000
energy share at numerical peak: 1.00000
off-centre impact parameter: 0.010 nm
B on Ge there: theta 29.26 deg, phi 75.37 deg
  B on B there: transfer 219.2 eV
  B on Ge there: transfer 874.8 eV
  B on Sb there: transfer 1044.1 eV
B on B: nuclear stopping 0.560 eV nm^2 per atom
B on Ge: nuclear stopping 1.391 eV nm^2 per atom
B on Sb: nuclear stopping 1.457 eV nm^2 per atom
effects left out, B on Ge, head-on:
  centre-of-mass energy: 26.05 keV
  assumed electronic loss: 1.0 keV
  transfer with that loss: 13.45 keV
  change by that loss: -1.93 %
  thermal energy at 300 K: 0.0259 eV
  change, target moving to ion: -0.143 %
  relativistic change: 7.9e-05 %
  energy share on Ge-70: 0.4701
  energy share on Ge-76: 0.4424
  rough displacement energy: 15 eV
  displacement energy / transfer: 0.11 %
  least B energy to displace Ge: 32.8 eV
no test failed
```
